# Exponential saturation in an atomic-layer-deposition pulse: two derivations: test program

```python
"""
Result under test: irreversible Langmuir adsorption at constant flux gives
    theta(t) = 1 - exp(-t/tau),   tau = N_s/(s0*Phi),
    Phi = p/sqrt(2*pi*m*k*T).
theta : filled fraction of the reactive places    N_s : places per area
s0    : reaction probability on an empty place    Phi : impacts per area, time
p, m, T : precursor partial pressure, molecular mass, gas temperature
Example: HfCl4 pulse on a flat wafer, rough typical values. SI units inside.
The program also sizes effects that the ideal law neglects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(12345)
kB = const.k


def integrate(rate, end, start, **options):
    return solve_ivp(rate, (0.0, end), start, method="LSODA",
                     rtol=1e-10, atol=1e-12, **options)


# ---------- inputs of the example (rough typical values) ----------
temperature = 573.0
p_precursor = 10e-3 * const.torr
p_total = 1.0 * const.torr
mass = (178.49 + 4 * 35.45) * const.atomic_mass       # HfCl4
mass_carrier = 28.014 * const.atomic_mass             # N2
s0 = 0.01
site_density = 2.0e18                                 # per m^2
pulse = 0.200
oxide_density = 1.0e4                                 # kg/m^3, HfO2
oxide_mass = (178.49 + 2 * 15.999) * const.atomic_mass
wafer_diameter = 0.300
gap = 0.010                                           # wafer to lid
flow_sccm = 1000.0
collision_diameter = 0.5e-9
purge = 5.0
attempt_rate = 1e13
desorption_energy_eV = 2.0
kT = kB * temperature

# ---------- impact flux: kinetic definition against closed form ----------
flux = p_precursor / np.sqrt(2 * np.pi * mass * kT)
thermal_speed = np.sqrt(kT / mass)
one_way = quad(lambda x: x * np.exp(-x * x / 2), 0, np.inf)[0]
momentum = quad(lambda x: x * x * np.exp(-x * x / 2), 0, np.inf)[0]
flux_from_velocities = (p_precursor * one_way
                        / (2 * mass * thermal_speed * momentum))
assert abs(flux_from_velocities / flux - 1) < 1e-8

tau = site_density / (s0 * flux)

# ---------- exponential law against random impacts on discrete places ------
n_places, mc_sticking = 200_000, 0.1
n_impacts = int(3 * n_places / mc_sticking)
struck = rng.integers(0, n_places, n_impacts)
reacts = rng.random(n_impacts) < mc_sticking
mc_rows = []
for reduced_time in (0.5, 1.0, 2.0, 3.0):
    n_now = int(reduced_time * n_places / mc_sticking)
    filled = np.zeros(n_places, dtype=bool)
    filled[struck[:n_now][reacts[:n_now]]] = True
    law = 1 - np.exp(-reduced_time)
    # the statistical error is about 0.001
    assert abs(filled.mean() - law) < 0.005
    mc_rows.append((reduced_time, filled.mean(), law))

# ---------- pulse length for a wanted coverage, from the site balance ------
pulse_lengths = []
for target in (0.90, 0.99, 0.999):
    def reached(t, y, target=target):
        return y[0] - target
    reached.terminal = True
    run = integrate(lambda t, y: [s0 * flux * (1 - y[0]) / site_density],
                    20 * tau, [0.0], events=reached)
    formula = tau * np.log(1 / (1 - target))
    assert abs(run.t_events[0][0] / formula - 1) < 1e-5
    pulse_lengths.append((target, formula))

# ---------- desorption ----------
test_kd = 0.3                                         # in units of 1/tau
run = integrate(lambda t, y: [(1 - y[0]) - test_kd * y[0]], 1.7, [0.0])
formula = (1 - np.exp(-(1 + test_kd) * 1.7)) / (1 + test_kd)
assert abs(run.y[0, -1] - formula) < 1e-7
k_des = attempt_rate * np.exp(-desorption_energy_eV * const.e / kT)
purge_loss = 1 - np.exp(-k_des * purge)
energy_one_percent = (kT / const.e
                      * np.log(attempt_rate * purge / -np.log(0.99)))

# ---------- adsorption that needs two free places (mean field) ----------
reduced_pulse = pulse / tau
run = integrate(lambda t, y: [(1 - y[0]) ** 2], reduced_pulse, [0.0])
two_place = reduced_pulse / (1 + reduced_pulse)
assert abs(run.y[0, -1] - two_place) < 1e-7

# ---------- ligands that block the four neighbouring lattice places --------
side = 400
n_lattice = side * side
blocked = bytearray(n_lattice)
adsorbed_at = []
for attempt, place in enumerate(
        rng.integers(0, n_lattice, 10 * n_lattice).tolist()):
    if not blocked[place]:
        row, col = divmod(place, side)
        blocked[place] = 1
        blocked[row * side + (col + 1) % side] = 1
        blocked[row * side + (col - 1) % side] = 1
        blocked[((row + 1) % side) * side + col] = 1
        blocked[((row - 1) % side) * side + col] = 1
        adsorbed_at.append(attempt)
adsorbed_at = np.array(adsorbed_at)
jamming = len(adsorbed_at) / n_lattice


def blocked_coverage(attempts_per_place):
    count = np.searchsorted(adsorbed_at, attempts_per_place * n_lattice)
    return count / len(adsorbed_at)


# early slope: every attempt succeeds, apart from a few percent already blocked
assert abs(blocked_coverage(0.01) * jamming / 0.01 - 1) < 0.05
# late decay: isolated free places fill at the single-place rate
tail_ratio = (1 - blocked_coverage(4)) / (1 - blocked_coverage(3))
assert abs(tail_ratio - np.exp(-1)) < 0.06
# site_density is the jammed density, so t/tau = attempts per place / jamming
blocked_missing = 1 - blocked_coverage(jamming * reduced_pulse)
blocked_t99 = (adsorbed_at[int(0.99 * len(adsorbed_at))]
               / n_lattice / jamming)
assert blocked_t99 > 1.3 * np.log(100)

# ---------- stirred reactor: gas residence and depletion ----------
wafer_area = np.pi * wafer_diameter ** 2 / 4
reactive_area = 2 * wafer_area                        # wafer and facing lid
molecules_per_sccm = const.atm * 1e-6 / (kB * 273.15) / 60
total_flow = flow_sccm * molecules_per_sccm
supply = total_flow * p_precursor / p_total
gas_at_rest = p_precursor * wafer_area * gap / kT
residence = gas_at_rest / supply
uptake = s0 * flux * reactive_area
beta = uptake / supply


def reactor(valve):
    def rate(t, y):
        pressure, theta = y                           # pressure / steady value
        reacting = pressure * (1 - theta)
        return [(supply * (valve - pressure) - uptake * reacting)
                / gas_at_rest,
                s0 * flux * reacting / site_density]
    return rate


run = integrate(reactor(1.0), pulse, [0.0, 0.0])
p_close, theta_close = run.y[:, -1]
identity = (pulse - residence * p_close - beta * tau * theta_close) / tau
assert abs(-np.log(1 - theta_close) - identity) < 1e-4
run = integrate(reactor(0.0), 25 * residence, [p_close, theta_close])
theta_purged = run.y[1, -1]
identity = (pulse - beta * tau * theta_purged) / tau
assert abs(-np.log(1 - theta_purged) - identity) < 1e-4

# ---------- diffusion through the carrier gas across half the gap ----------
reduced_mass = mass * mass_carrier / (mass + mass_carrier)
diffusion = (3 / (8 * (p_total / kT) * collision_diameter ** 2)
             * np.sqrt(kT / (2 * np.pi * reduced_mass)))
impact_speed = flux / (p_precursor / kT)
delta = s0 * impact_speed * (gap / 2) / diffusion


def diffusion_limited(t, y):
    # solve the steady balance: diffusive supply equals surface reaction
    conductance = diffusion / (gap / 2)
    reaction = s0 * impact_speed * (1 - y[0])
    surface_ratio = conductance / (conductance + reaction)
    return [surface_ratio * (1 - y[0])]


run = integrate(diffusion_limited, 3.0, [0.0])
theta_diff = run.y[0, -1]
assert abs(-np.log(1 - theta_diff) + delta * theta_diff - 3.0) < 1e-6

# ---------- output ----------
ideal_missing = np.exp(-reduced_pulse)
thickness = site_density * oxide_mass / oxide_density
print(f"Temperature: {temperature:.0f} K")
print(f"HfCl4 partial pressure: {p_precursor/const.torr*1e3:.1f} mTorr")
print(f"Total pressure: {p_total/const.torr:.1f} Torr")
print(f"HfCl4 molecular mass: {mass/const.atomic_mass:.2f} u")
print(f"Reaction probability s0: {s0:.3f}")
print(f"Saturation density N_s: {site_density*1e-4:.2e} cm^-2")
print(f"Pulse length: {pulse*1e3:.0f} ms")
print(f"Impact flux Phi: {flux*1e-4:.3e} cm^-2 s^-1")
print(f"Time constant tau: {tau*1e3:.2f} ms")
print(f"Exposure p*tau: {p_precursor*tau/const.torr:.3e} Torr s")
for reduced_time, simulated, law in mc_rows:
    print(f"Random impacts, t/tau={reduced_time:.1f}: "
          f"theta={simulated:.4f}, law={law:.4f}")
for t_ms in (10, 25, 50, 100):
    print(f"Ideal coverage at {t_ms} ms: "
          f"{100*(1-np.exp(-t_ms*1e-3/tau)):.2f} %")
for target, length in pulse_lengths:
    print(f"Pulse for {100*target:.1f} % coverage: {length*1e3:.1f} ms")
print(f"Pulse length / tau: {reduced_pulse:.3f}")
print(f"Ideal missing fraction after pulse: {100*ideal_missing:.4f} %")
print(f"HfO2 density used: {oxide_density*1e-3:.1f} g/cm^3")
print(f"HfO2 thickness per saturated cycle: {thickness*1e9:.4f} nm")
print(f"Wafer diameter: {wafer_diameter*1e3:.0f} mm; "
      f"gap to lid: {gap*1e3:.0f} mm")
print(f"Reactive area, wafer and lid: {reactive_area*1e4:.0f} cm^2")
print(f"Total gas flow: {flow_sccm:.0f} sccm")
print(f"Precursor supply: {supply:.3e} s^-1")
print(f"Initial uptake at full pressure: {uptake:.3e} s^-1")
print(f"Uptake/supply beta: {beta:.3f}")
print(f"Depletion delay beta*tau: {beta*tau*1e3:.1f} ms")
print(f"Gas residence time t_r: {residence*1e3:.1f} ms")
print(f"Reactor, missing at valve closing: {100*(1-theta_close):.3f} %")
print(f"Reactor, missing after purge: {100*(1-theta_purged):.3f} %")
print(f"Collision diameter used: {collision_diameter*1e9:.1f} nm")
print(f"Diffusion coefficient: {diffusion*1e4:.0f} cm^2/s")
print(f"Diffusion parameter delta: {delta:.3f}")
print(f"Diffusion delay delta*tau: {delta*tau*1e3:.1f} ms")
print(f"Desorption energy used: {desorption_energy_eV:.1f} eV; "
      f"attempt rate: {attempt_rate:.0e} s^-1")
print(f"Desorption rate: {k_des:.2e} s^-1")
print(f"Loss in {purge:.0f} s purge: {100*purge_loss:.4f} %")
print(f"Energy for 1 % loss in that purge: {energy_one_percent:.2f} eV")
print(f"Two-place law, missing after pulse: {100*(1-two_place):.2f} %")
print(f"Blocking lattice, filled share at jamming: {jamming:.3f}")
print(f"Blocking lattice, missing after pulse: {100*blocked_missing:.1f} %")
print(f"Time to 99 %: blocking {blocked_t99:.1f} tau, "
      f"ideal {np.log(100):.2f} tau")
print(f"Blocking lattice, late decay ratio: {tail_ratio:.3f}; "
      f"1/e = {np.exp(-1):.3f}")
print(f"Ideal coverage if s0 = {s0/10:.3f}: "
      f"{100*(1-np.exp(-reduced_pulse/10)):.1f} %")
print("PASS")
```

Running it gives:

```
Temperature: 573 K
HfCl4 partial pressure: 10.0 mTorr
Total pressure: 1.0 Torr
HfCl4 molecular mass: 320.29 u
Reaction probability s0: 0.010
Saturation density N_s: 2.00e+14 cm^-2
Pulse length: 200 ms
Impact flux Phi: 8.200e+17 cm^-2 s^-1
Time constant tau: 24.39 ms
Exposure p*tau: 2.439e-04 Torr s
Random impacts, t/tau=0.5: theta=0.3939, law=0.3935
Random impacts, t/tau=1.0: theta=0.6332, law=0.6321
Random impacts, t/tau=2.0: theta=0.8645, law=0.8647
Random impacts, t/tau=3.0: theta=0.9502, law=0.9502
Ideal coverage at 10 ms: 33.63 %
Ideal coverage at 25 ms: 64.12 %
Ideal coverage at 50 ms: 87.13 %
Ideal coverage at 100 ms: 98.34 %
Pulse for 90.0 % coverage: 56.2 ms
Pulse for 99.0 % coverage: 112.3 ms
Pulse for 99.9 % coverage: 168.5 ms
Pulse length / tau: 8.200
Ideal missing fraction after pulse: 0.0275 %
HfO2 density used: 10.0 g/cm^3
HfO2 thickness per saturated cycle: 0.0699 nm
Wafer diameter: 300 mm; gap to lid: 10 mm
Reactive area, wafer and lid: 1414 cm^2
Total gas flow: 1000 sccm
Precursor supply: 4.478e+18 s^-1
Initial uptake at full pressure: 1.159e+19 s^-1
Uptake/supply beta: 2.589
Depletion delay beta*tau: 63.1 ms
Gas residence time t_r: 26.6 ms
Reactor, missing at valve closing: 0.979 %
Reactor, missing after purge: 0.362 %
Collision diameter used: 0.5 nm
Diffusion coefficient: 153 cm^2/s
Diffusion parameter delta: 0.159
Diffusion delay delta*tau: 3.9 ms
Desorption energy used: 2.0 eV; attempt rate: 1e+13 s^-1
Desorption rate: 2.57e-05 s^-1
Loss in 5 s purge: 0.0128 %
Energy for 1 % loss in that purge: 1.78 eV
Two-place law, missing after pulse: 10.87 %
Blocking lattice, filled share at jamming: 0.364
Blocking lattice, missing after pulse: 2.4 %
Time to 99 %: blocking 10.7 tau, ideal 4.61 tau
Blocking lattice, late decay ratio: 0.368; 1/e = 0.368
Ideal coverage if s0 = 0.001: 56.0 %
PASS
```
